# Why 2p Excitons Split Within One Valley Without a Magnetic Field: a numerical check

```python
"""
Result under test: in one valley (tau = +1 or -1) of the massive Dirac model
    H = hv (tau kx sx + ky sy) + (gap/2) sz
the 2p excitons with envelope exp(+i phi) and exp(-i phi) differ in energy by
    E(2p+) - E(2p-) = 2 tau |Omega| <W'(r)/r>,   |Omega| = 2 (hv/gap)^2,
to leading order in 1/gap at fixed reduced mass.
Symbols: hv = hbar*velocity (eV nm), gap (eV), W(r) = electron-hole attraction
(eV, negative), Omega = band-edge Berry curvature (nm^2), kappa = dielectric
constant of the surroundings, r0 = screening length of the layer (nm).
Bloch states are smooth at k = 0. Lengths in nm, energies in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import jv, j0, struve, y0, y1, roots_legendre

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # e^2/(4 pi eps0), eV nm
HBAR2_M0 = sc.hbar**2 / sc.m_e / sc.e * 1e18          # hbar^2/m0, eV nm^2
GAP, HV, KAPPA, R0 = 2.2, 0.40, 4.5, 4.0              # rough MoS2 in hBN


def attraction(r, kappa):
    """Rytova-Keldysh attraction in real space."""
    x = kappa * r / R0
    return -E2 * np.pi / (2 * R0) * (struve(0, x) - y0(x))


def attraction_slope(r, kappa):
    x = kappa * r / R0
    return (-E2 * np.pi / (2 * R0) * kappa / R0
            * (2 / np.pi - struve(1, x) + y1(x)))


# ---------- radial pair equation in a Gaussian basis ----------
def make_mesh(nk, nr, kmax=45.0, rmax=40.0):
    x, w = roots_legendre(nk)
    k = kmax * (x + 1) / 2
    wk = w * kmax / 2 * k
    x, w = roots_legendre(nr)
    t = (x + 1) / 2
    r = rmax * t**2
    wr = w * rmax * t * r
    bessel = [jv(n, np.outer(r, k)) for n in range(4)]
    return dict(k=k, wk=wk, r=r, wr=wr, bessel=bessel)


def to_real_space(mesh, order, f):
    return (mesh["bessel"][abs(order)] * mesh["wk"]) @ f


def radial(mesh, nb, m, tau, gap, hv, pot, parabolic=False):
    """Energies relative to the gap, and the lowest radial function of k."""
    k, wk, wr = mesh["k"], mesh["wk"], mesh["wr"]
    widths = np.geomspace(0.15, 7.0, nb)
    f = k[:, None]**abs(m) * np.exp(-0.5 * np.outer(k, widths)**2)
    f /= np.sqrt(wk @ f**2)
    # orthonormal combinations; nearly dependent ones are dropped
    root = np.sqrt(wk)[:, None]
    u, s, _ = np.linalg.svd(root * f, full_matrices=False)
    f = u[:, s > 1e-6 * s[0]] / root
    if parabolic:
        kinetic = 2 * hv**2 * k**2 / gap
        parts = [(1, np.ones_like(k), m)]
    else:
        eps = np.sqrt(gap**2 + 4 * hv**2 * k**2)
        kinetic = 4 * hv**2 * k**2 / (eps + gap)
        cos2 = (1 + gap / eps) / 2
        sin2 = kinetic / (2 * eps)
        parts = [(1, cos2, m), (2, hv * k / eps, m + tau),
                 (1, sin2, m + 2 * tau)]
    ham = f.T @ ((wk * kinetic)[:, None] * f)
    for weight, shape, order in parts:
        g = to_real_space(mesh, order, shape[:, None] * f)
        ham += weight * g.T @ ((wr * pot)[:, None] * g)
    energy, coef = eigh((ham + ham.T) / 2)
    return energy, f @ coef[:, 0]


def full_splitting(mesh, nb, tau, gap, hv, pot):
    plus = radial(mesh, nb, 1, tau, gap, hv, pot)[0][0]
    minus = radial(mesh, nb, -1, tau, gap, hv, pot)[0][0]
    return plus - minus, plus, minus


# ---------- numerical Bloch states ----------
def bloch(kx, ky, tau, warp=0.0, remote=0.0, aniso=0.0):
    """remote: extra sz k^2 term, with hv lowered to keep the reduced mass."""
    kx, ky = np.atleast_1d(kx), np.atleast_1d(ky)
    v = np.sqrt(HV**2 - remote * GAP)
    off = v * (tau * kx * (1 + aniso / 2) - 1j * ky * (1 - aniso / 2))
    off = off + warp * (kx + 1j * ky)**2
    diag = GAP / 2 + remote * (kx**2 + ky**2)
    h = np.zeros((kx.size, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = diag, -diag
    h[:, 0, 1], h[:, 1, 0] = off, off.conj()
    e, u = np.linalg.eigh(h)
    val, con = u[:, :, 0], u[:, :, 1]
    con = con * (con[:, 0].conj() / abs(con[:, 0]))[:, None]
    val = val * (val[:, 1].conj() / abs(val[:, 1]))[:, None]
    return e[:, 1] - e[:, 0], con, val


def overlap_factor(con, val):
    return (con.conj() @ con.T) * (val @ val.conj().T)


omega = 2 * (HV / GAP)**2
ell2 = omega / 2
for tau in (1, -1):
    # Berry curvature from a closed loop of eigenvectors
    h = 0.01
    _, con, val = bloch(np.array([-h, h, h, -h]), np.array([-h, -h, h, h]), tau)
    for states, sign in ((con, -1), (val, 1)):
        loop = np.prod([np.vdot(states[i], states[(i + 1) % 4])
                        for i in range(4)])
        curvature = -np.angle(loop) / (2 * h)**2
        assert abs(curvature / (sign * tau * omega) - 1) < 1e-3
    # small-k form of the overlap factor
    ka, kb = np.array([0.05, 0.02]), np.array([-0.01, 0.04])
    _, con, val = bloch(np.array([ka[0], kb[0]]), np.array([ka[1], kb[1]]), tau)
    exact = overlap_factor(con, val)[0, 1]
    cross = ka[0] * kb[1] - ka[1] * kb[0]
    series = 1 - ell2 * np.sum((ka - kb)**2) + 2j * tau * ell2 * cross
    assert abs(exact - series) < 20 * (ell2 * np.sum(ka**2))**2

# real-space attraction against its momentum form, averaged over a Gaussian
b = 1.5
left = quad(lambda r: 2 * np.pi * r * attraction(r, KAPPA)
            * np.exp(-r**2 / (2 * b**2)), 0, 15, limit=200)[0]
right = quad(lambda q: -2 * np.pi * E2 / (KAPPA + R0 * q) * b**2
             * np.exp(-q**2 * b**2 / 2), 0, 10)[0]
assert abs(left / right - 1) < 1e-5

# ---------- radial results ----------
mesh = make_mesh(1600, 400)
NB = 16
r, wr, k = mesh["r"], mesh["wr"], mesh["k"]
mu = HBAR2_M0 * GAP / (4 * HV**2)

# two-dimensional hydrogen: energy and <1/r^3> of 2p
bohr = HBAR2_M0 * KAPPA / (mu * E2)
e_h, f_h = radial(mesh, NB, 1, 1, GAP, HV, -E2 / (KAPPA * r), parabolic=True)
g_h = to_real_space(mesh, 1, f_h)
assert abs(e_h[0] / (-E2 / (2 * KAPPA * bohr) / 1.5**2) - 1) < 2e-3
# a Gaussian basis rounds the cusp at r = 0, hence the looser limit here
assert abs(np.sum(wr * g_h**2 / r**3) / (32 / (81 * bohr**3)) - 1) < 0.02


def first_order(pot, kappa, gap, hv):
    e, f = radial(mesh, NB, 1, 1, gap, hv, pot, parabolic=True)
    g = to_real_space(mesh, 1, f)
    mean = np.sum(wr * g**2 * attraction_slope(r, kappa) / r)
    return 4 * (hv / gap)**2 * mean, mean, np.sum(wr * g**2 * r), e[0], f


pot = attraction(r, KAPPA)
split1, slope_mean, radius, e_par, f_par = first_order(pot, KAPPA, GAP, HV)
split, e_plus, e_minus = full_splitting(mesh, NB, 1, GAP, HV, pot)
split_other = full_splitting(mesh, NB, -1, GAP, HV, pot)[0]
e_s = radial(mesh, NB, 0, 1, GAP, HV, pot)[0]

# s-like and d-like middle components explain the same first-order splitting
s_part = 2 * ell2 * np.sum(wr * pot * to_real_space(mesh, 0, k * f_par)**2)
d_part = 2 * ell2 * np.sum(wr * pot * to_real_space(mesh, 2, k * f_par)**2)
assert abs((d_part - s_part) / split1 - 1) < 0.01

# approach to the formula as the gap grows at fixed reduced mass
factors = (1, 4, 16, 64)
ratios = [full_splitting(mesh, NB, 1, GAP * s, HV * np.sqrt(s), pot)[0]
          / (split1 / s) for s in factors]
assert abs(ratios[-1] - 1) < 0.02

# convergence: smaller basis and coarser mesh
coarse = make_mesh(1300, 300)
split_c, plus_c, minus_c = full_splitting(
    coarse, 12, 1, GAP, HV, attraction(coarse["r"], KAPPA))
assert abs(split_c - split) < 5e-5 and abs(plus_c - e_plus) < 2e-4

# other surroundings and other band parameters
pot_free = attraction(r, 1.0)
split_free = full_splitting(mesh, NB, 1, GAP, HV, pot_free)[0]
GAP_B, HV_B = 1.7, 0.35
split_b = full_splitting(mesh, NB, 1, GAP_B, HV_B, pot)[0]

# ---------- independent Cartesian diagonalization ----------
BOX, NMAX, NLOW = 21.0, 20, 12
dk = 2 * np.pi / BOX
n = np.arange(-NMAX, NMAX + 1)
nx, ny = [a.ravel() for a in np.meshgrid(n, n, indexing="ij")]
inside = nx**2 + ny**2 <= NMAX**2
nx, ny = nx[inside], ny[inside]
gx, gy = nx * dk, ny * dk
n2 = (nx[:, None] - nx)**2 + (ny[:, None] - ny)**2
unique, inverse = np.unique(n2, return_inverse=True)
x, w = roots_legendre(400)
t = (x + 1) / 2
rc = BOX / 2 * t**2                      # attraction cut at half the box
wc = w * BOX / 2 * t * rc
w_q = 2 * np.pi * j0(np.outer(np.sqrt(unique) * dk, rc)) @ (
    wc * attraction(rc, KAPPA))
kernel = w_q[inverse].reshape(n2.shape) * dk**2 / (2 * np.pi)**2
kk, phi = np.hypot(gx, gy), np.arctan2(gy, gx)
trial = kk / (kk**2 + 0.4**2)**2.5
trial /= np.linalg.norm(trial)


def cartesian(tau, phases=True, nmax=NMAX, **extra):
    """Signed 2p splitting and mean 2p energy; phases=False uses |F|."""
    use = np.flatnonzero(nx**2 + ny**2 <= nmax**2)
    pair, con, val = bloch(gx[use], gy[use], tau, **extra)
    factor = overlap_factor(con, val)
    if not phases:
        factor = abs(factor)
    ham = kernel[np.ix_(use, use)] * factor + np.diag(pair - GAP)
    e, a = eigh(ham, subset_by_index=[0, 7])
    w_plus = abs((trial * np.exp(-1j * phi))[use] @ a)**2
    w_minus = abs((trial * np.exp(1j * phi))[use] @ a)**2
    p = [i for i in range(8) if w_plus[i] + w_minus[i] > 0.3][:2]
    assert len(p) == 2
    gap_p = e[p[1]] - e[p[0]]
    upper_is_plus = (w_plus - w_minus)[p[1]] > (w_plus - w_minus)[p[0]]
    return (gap_p if upper_is_plus else -gap_p), (e[p[0]] + e[p[1]]) / 2


def radial_with_cutoff(nmax):
    """Radial splitting with momenta limited to a disc of the grid's area."""
    count = np.sum(nx**2 + ny**2 <= nmax**2)
    cut = make_mesh(400, 400, kmax=dk * np.sqrt(count / np.pi))
    return full_splitting(cut, NB, 1, GAP, HV, pot)[0]


cart, cart_mean = cartesian(1)
cart_low = cartesian(1, nmax=NLOW)[0]
cut_high, cut_low = radial_with_cutoff(NMAX), radial_with_cutoff(NLOW)
cart_other = cartesian(-1)[0]
cart_nophase = cartesian(1, phases=False)[0]
# equal cutoffs: both methods solve the same problem
assert abs(cart / cut_high - 1) < 0.01
assert abs(cart_low / cut_low - 1) < 0.01
# limits allow for the finite momentum cutoff of the Cartesian grid
assert abs(cart / split - 1) < 0.02
assert abs(cart - split) < abs(cart_low - split)
assert abs(cart_other / split_other - 1) < 0.02
assert abs(cart_mean - (e_plus + e_minus) / 2) < 1e-3
assert split > 0 > split_other
assert abs(cart_nophase) < 1e-3 * cart

LATTICE = 0.32                            # rough lattice constant, nm
WARP = HV * LATTICE / (4 * np.sqrt(3))    # size of a nearest-neighbour term
REMOTE, ANISO = 0.01, 0.02
cart_warp = cartesian(1, warp=WARP)[0]
cart_remote = cartesian(1, remote=REMOTE)[0]
cart_aniso = cartesian(1, aniso=ANISO)[0]
kb = sc.k / sc.e


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("gap", GAP, "eV", 2)
show("hbar v", HV, "eV nm", 2)
show("dielectric constant of surroundings", KAPPA, "", 1)
show("screening length r0", R0, "nm", 1)
show("reduced mass", mu, "m0")
show("Berry curvature |Omega| of one band", omega, "nm^2", 4)
show("length hv/gap", HV / GAP, "nm")
show("parabolic 2p energy from gap", 1e3 * e_par, "meV", 2)
show("parabolic 2p mean radius", radius, "nm", 2)
show("<W'/r> in parabolic 2p", 1e3 * slope_mean, "meV/nm^2", 2)
show("first-order splitting, tau=+1", 1e3 * split1, "meV", 2)
show("s-like middle component energy (m=-1)", 1e3 * s_part, "meV", 2)
show("d-like middle component energy (m=+1)", 1e3 * d_part, "meV", 2)
show("full 1s energy from gap", 1e3 * e_s[0], "meV", 1)
show("full 2s energy from gap", 1e3 * e_s[1], "meV", 2)
show("full 2p+ energy from gap, tau=+1", 1e3 * e_plus, "meV", 2)
show("full 2p- energy from gap, tau=+1", 1e3 * e_minus, "meV", 2)
show("full splitting E(2p+)-E(2p-), tau=+1", 1e3 * split, "meV", 2)
show("full splitting E(2p+)-E(2p-), tau=-1", 1e3 * split_other, "meV", 2)
for s, ratio in zip(factors, ratios):
    show(f"full/first-order, gap x{s}, same mass", ratio, "", 4)
show("splitting shift, smaller basis+mesh", 1e3 * (split_c - split), "meV", 5)
show("2p+ shift, smaller basis+mesh", 1e3 * (plus_c - e_plus), "meV", 5)
show("Cartesian low momentum cutoff", NLOW * dk, "1/nm", 2)
show("Cartesian splitting, low cutoff", 1e3 * cart_low, "meV", 3)
show("radial splitting, low cutoff", 1e3 * cut_low, "meV", 3)
show("Cartesian momentum cutoff", NMAX * dk, "1/nm", 2)
show("Cartesian splitting, tau=+1", 1e3 * cart, "meV", 3)
show("radial splitting, same cutoff", 1e3 * cut_high, "meV", 3)
show("Cartesian splitting, tau=-1", 1e3 * cart_other, "meV", 3)
print(f"Cartesian splitting with |F|: {1e3 * abs(cart_nophase):.1e} meV")
show("suspended layer (constant 1), splitting", 1e3 * split_free, "meV", 2)
show("second set: gap", GAP_B, "eV", 2)
show("second set: hbar v", HV_B, "eV nm", 2)
show("second set: splitting", 1e3 * split_b, "meV", 2)
show("trigonal warping coefficient", WARP, "eV nm^2", 4)
show("Cartesian splitting with warping", 1e3 * cart_warp, "meV", 3)
show("remote-band sz k^2 coefficient", REMOTE, "eV nm^2", 3)
show("remote-band share of 1/mass", REMOTE * GAP / HV**2, "", 3)
show("Cartesian splitting with remote term", 1e3 * cart_remote, "meV", 3)
show("velocity anisotropy (vx-vy)/v", ANISO, "", 2)
show("Cartesian splitting with anisotropy", 1e3 * cart_aniso, "meV", 3)
show("thermal energy at 4 K", 1e3 * kb * 4, "meV", 2)
show("thermal energy at 300 K", 1e3 * kb * 300, "meV", 1)
show("field with e F r = splitting", 10 * split / radius, "MV/cm", 4)
show("field with e F r = 2p binding", -10 * e_plus / radius, "MV/cm", 3)
print(f"density 1/(pi r^2): {1e14 / (np.pi * radius**2):.2e} cm^-2")
print("all good")
```

It prints:

```
gap: 2.20 eV
hbar v: 0.40 eV nm
dielectric constant of surroundings: 4.5
screening length r0: 4.0 nm
reduced mass: 0.262 m0
Berry curvature |Omega| of one band: 0.0661 nm^2
length hv/gap: 0.182 nm
parabolic 2p energy from gap: -61.22 meV
parabolic 2p mean radius: 3.43 nm
<W'/r> in parabolic 2p: 30.67 meV/nm^2
first-order splitting, tau=+1: 4.06 meV
s-like middle component energy (m=-1): -6.20 meV
d-like middle component energy (m=+1): -2.15 meV
full 1s energy from gap: -192.3 meV
full 2s energy from gap: -47.75 meV
full 2p+ energy from gap, tau=+1: -60.99 meV
full 2p- energy from gap, tau=+1: -65.11 meV
full splitting E(2p+)-E(2p-), tau=+1: 4.12 meV
full splitting E(2p+)-E(2p-), tau=-1: -4.12 meV
full/first-order, gap x1, same mass: 1.0154
full/first-order, gap x4, same mass: 1.0017
full/first-order, gap x16, same mass: 1.0000
full/first-order, gap x64, same mass: 1.0000
splitting shift, smaller basis+mesh: -0.00004 meV
2p+ shift, smaller basis+mesh: 0.00000 meV
Cartesian low momentum cutoff: 3.59 1/nm
Cartesian splitting, low cutoff: 4.039 meV
radial splitting, low cutoff: 4.010 meV
Cartesian momentum cutoff: 5.98 1/nm
Cartesian splitting, tau=+1: 4.131 meV
radial splitting, same cutoff: 4.101 meV
Cartesian splitting, tau=-1: -4.131 meV
Cartesian splitting with |F|: 4.2e-13 meV
suspended layer (constant 1), splitting: 18.79 meV
second set: gap: 1.70 eV
second set: hbar v: 0.35 eV nm
second set: splitting: 5.41 meV
trigonal warping coefficient: 0.0185 eV nm^2
Cartesian splitting with warping: 4.147 meV
remote-band sz k^2 coefficient: 0.010 eV nm^2
remote-band share of 1/mass: 0.137
Cartesian splitting with remote term: 3.537 meV
velocity anisotropy (vx-vy)/v: 0.02
Cartesian splitting with anisotropy: 4.238 meV
thermal energy at 4 K: 0.34 meV
thermal energy at 300 K: 25.9 meV
field with e F r = splitting: 0.0120 MV/cm
field with e F r = 2p binding: 0.178 MV/cm
density 1/(pi r^2): 2.71e+12 cm^-2
all good
```
